# The Kerker Factor for an Isolated Metallic Sheet

Take a flat metallic sheet in a periodic cell 320 bohr long and solve for its density by iteration. Suppose the trial density is wrong by a faint ripple that fits once into the cell. If each output density is used directly as the next input, the model sheet treated below multiplies this ripple by about \(-102\) per step, and the iteration diverges. The Kerker factor of bulk metals, with its parameter fixed at the value 1 bohr\(^{-1}\) used below, stops the divergence, but a full step with it removes only 4% of the ripple. The factor derived here removes nearly all of it in one step.

## 1. One density wave

Hartree atomic units are used. Let \(n\) be the electron number density per area and \(V\) the potential energy of an electron. One cycle builds the potential from \(n\), solves for the electrons and returns a density \(F[n]\). The solution \(n_*\) satisfies \(F[n_*]=n_*\). Mixing with step length \(\alpha\) and factor \(P\) means

\[
n_{\rm new}=n+\alpha P\,(F[n]-n).
\]

Start with a uniform sheet on a neutralizing background and an error \(n-n_*=e\cos(qx)\), \(q>0\). The wave \(q=0\) is excluded because the total charge is fixed. For small \(e\), uniformity ensures that a wave produces a response at its own \(q\). The error changes the potential by \(v(q)e\), where \(v\) is the Coulomb kernel. The electrons respond with a density \(\chi_0(q)v(q)e\), where \(\chi_0\) is their response to a given total potential. Exchange-correlation response is neglected. Hence

\[
F[n]-n=\chi_0 v\,e-e=-\varepsilon e,\qquad \varepsilon=1-v\chi_0,
\]

and subtracting \(n_*\) from the mixing rule gives

\[
e_{\rm new}=(1-\alpha P\varepsilon)\,e .
\]

The product \(\alpha P\varepsilon\) is the fraction of the error removed in one step. The ideal choice is \(P=1/\varepsilon\) with \(\alpha=1\).

Limit: without interaction \(v=0\), so \(\varepsilon=1\), and a full step without preconditioning succeeds at once. The difficulty comes from the interaction, and so from \(v\).

## 2. The kernel of a sheet

Place the density wave in the plane \(z=0\). The potential energy it gives another electron obeys \(\nabla^2V=-4\pi e\cos(qx)\,\delta(z)\). With \(V=f(z)\cos(qx)\),

\[
f''-q^2f=-4\pi e\,\delta(z).
\]

Off the plane the right side vanishes, and the solution that decays on both sides is \(f=Ae^{-q|z|}\). Integrating across the plane fixes the jump of the slope:

\[
f'(0^+)-f'(0^-)=-2qA=-4\pi e
\quad\Rightarrow\quad A=\frac{2\pi e}{q},\qquad v(q)=\frac{2\pi}{q}.
\]

In the bulk the density has no \(\delta(z)\), \(f\) is constant in \(z\), and \(q^2f=4\pi e\) gives \(v=4\pi/q^2\). Towards long waves the sheet kernel grows more slowly than the bulk kernel, because the field spreads into the empty space on both sides, to a distance of order \(1/q\).

Check from the other side: the plane Fourier transform of \(1/r\) is

\[
\int\frac{e^{-i\mathbf q\cdot\mathbf r}}{r}\,d^2r=2\pi\int_0^\infty J_0(qr)\,dr=\frac{2\pi}{q}.
\]

Numerical integration at \(q=0.5\) bohr\(^{-1}\) gives 12.566 bohr, which is \(4\pi\) as required.

## 3. The response, first for slow waves

If \(V\) varies slowly, each small region is a uniform gas whose band bottom is raised by \(V\), while the chemical potential is common to all regions. Raising the bottom by \(V\) empties \(DV\) states per area, where \(D\) is the density of states per area at the Fermi level, both spins counted. Thus \(\chi_0=-D\), and

\[
\varepsilon(q)=1+\frac{2\pi D}{q}=1+\frac{q_0}{q},\qquad q_0=2\pi D,
\]

\[
\boxed{P_s(q)=\frac{1}{\varepsilon(q)}=\frac{q}{q+q_0}}
\]

The same argument with \(4\pi/q^2\) and a density of states per volume \(D_3\) gives \(\varepsilon=1+k_0^2/q^2\), \(k_0^2=4\pi D_3\), and the bulk Kerker factor

\[
P_K(q)=\frac{q^2}{q^2+k_0^2}.
\]

Limits: for \(q\gg q_0\) the sheet factor tends to 1, since short waves are hardly screened. For \(q\ll q_0\) it tends to \(q/q_0\), linear in \(q\), where the bulk factor is quadratic.

For a parabolic band of mass 1, the filled disc of radius \(k\) holds \(2\pi k^2/(2\pi)^2=k^2/(2\pi)\) electrons per area. With \(E=k^2/2\) this is \(E/\pi\), so \(D=1/\pi=0.3183\) and \(q_0=2\) bohr\(^{-1}\) (3.78 Å\(^{-1}\)), whatever the filling.

## 4. The response at any wave number

How far does \(\chi_0=-D\) reach? Let \(V=V_qe^{iqx}+\text{c.c.}\) First-order perturbation theory mixes into state \(\mathbf k\) the state \(\mathbf k+\mathbf q\) with amplitude \(V_q/(E_{\mathbf k}-E_{\mathbf k+\mathbf q})\), and \(\mathbf k-\mathbf q\) with amplitude \(V_q^*/(E_{\mathbf k}-E_{\mathbf k-\mathbf q})\). Both contribute to the \(e^{iqx}\) part of \(|\psi|^2\), the second through its complex conjugate. With occupations \(f_{\mathbf k}\) and two spins,

\[
\chi_0=2\int\!\frac{d^2k}{(2\pi)^2}f_{\mathbf k}\left[\frac1{E_{\mathbf k}-E_{\mathbf k+\mathbf q}}+\frac1{E_{\mathbf k}-E_{\mathbf k-\mathbf q}}\right].
\]

Replacing \(\mathbf k\) by \(-\mathbf k\) turns the second term into the first. Contributions from pairs of filled states cancel in the sum, so the zeros of the denominators are to be cut out symmetrically; this is the principal value. With \(E_{\mathbf k+\mathbf q}-E_{\mathbf k}=q(a+k\cos\theta)\), \(a=q/2\), and zero temperature,

\[
\chi_0=-\frac{4}{(2\pi)^2q}\int_0^{k_F}\!k\,dk\;I(k),\qquad
I(k)=\mathrm{PV}\!\int_0^{2\pi}\!\frac{d\theta}{a+k\cos\theta}.
\]

Put \(t=\tan(\theta/2)\), so that \(\cos\theta=(1-t^2)/(1+t^2)\) and \(d\theta=2\,dt/(1+t^2)\):

\[
I(k)=\mathrm{PV}\!\int_{-\infty}^{\infty}\frac{2\,dt}{(a+k)+(a-k)t^2}.
\]

For \(k<a\) this is an arctangent integral, \(I=2\pi/\sqrt{a^2-k^2}\). For \(k>a\) write \(b^2=(k+a)/(k-a)\). The integrand becomes \(2/[(k-a)(b^2-t^2)]\), with antiderivative

\[
\frac{1}{(k-a)b}\ln\left|\frac{b+t}{b-t}\right| .
\]

The logarithm vanishes at \(t=\pm\infty\), and its large values on the two sides of each pole cancel under the symmetric cut. So \(I=0\): electrons with \(k>q/2\) give no net response. The radial integral therefore stops at \(k_1=\min(k_F,q/2)\):

\[
\chi_0=-\frac{2}{\pi q}\int_0^{k_1}\frac{k\,dk}{\sqrt{a^2-k^2}}
=-\frac{2}{\pi q}\left[a-\sqrt{a^2-k_1^2}\right].
\]

If \(q\le2k_F\), then \(k_1=a\) and \(\chi_0=-1/\pi=-D\). For this band at zero temperature the slow-wave result holds up to \(2k_F\). Above it,

\[
\chi_0=-D\,g,\qquad g=1-\sqrt{1-(2k_F/q)^2}.
\]

Limit: for \(q\gg2k_F\), \(g\approx2k_F^2/q^2\). With \(n=k_F^2/(2\pi)\) this gives \(\chi_0\approx-4n/q^2\), the response of \(n\) electrons at rest whose two virtual states each cost \(q^2/2\).

These formulas were tested on a sheet with \(k_F=1\) bohr\(^{-1}\) by diagonalizing its Hamiltonian in a weak potential wave, at an electronic temperature \(T=0.05\) hartree. At \(q=0.0785\) bohr\(^{-1}\) the response divided by \(-D\) is 0.99995. The small deficit is thermal: integrating the constant density of states over the Fermi function and differentiating gives \(dn/d\mu=D/(1+e^{-\mu/T})\), and \(\mu/T=0.5/0.05=10\). At \(q=2.98\) bohr\(^{-1}\), above \(2k_F\), the result is 0.2599 against 0.2578 from the zero-temperature formula, a relative difference of 0.8%.

Above \(2k_F\) the factor \(P_s\) is no longer ideal. There

\[
P_s\varepsilon=\frac{q+q_0g}{q+q_0}.
\]

A scan of this expression gives a smallest value of 0.70, at \(q=3.24\) bohr\(^{-1}\). A full step there leaves 30% of the error, which still decays quickly.

## 5. The bulk factor on the sheet

Now use \(P_K\), with some fixed \(k_0\), where the dielectric function is that of the sheet. For \(q\le2k_F\), a full step removes the fraction

\[
\lambda(q)=P_K\varepsilon=\frac{q^2}{q^2+k_0^2}\,\frac{q+q_0}{q}
=\frac{q(q+q_0)}{q^2+k_0^2}.
\]

For \(q\) much smaller than both \(q_0\) and \(k_0\),

\[
\lambda(q)\to\frac{q_0}{k_0^2}\,q\to0 .
\]

The bulk factor suppresses the step as \(q^2\), to offset a kernel growing as \(1/q^2\). The sheet kernel grows as \(1/q\), so one power of \(q\) is left over. This is the overdamping: the correction has the right sign but is too small. The condition \(\lambda<1\) reads \(q^2+qq_0<q^2+k_0^2\), or

\[
q<\frac{k_0^2}{q_0}.
\]

Between this wave number and \(2k_F\) the bulk factor overcorrects. To see by how much, set the derivative of \(\lambda\) to zero:

\[
(2q+q_0)(q^2+k_0^2)-2q(q^2+qq_0)=-q_0q^2+2k_0^2q+q_0k_0^2=0 .
\]

With \(s=\sqrt{k_0^2+q_0^2}\) the positive root is \(q_m=k_0(k_0+s)/q_0\). At a stationary point a quotient equals the quotient of the derivatives, so

\[
\lambda_{\rm peak}=\frac{2q_m+q_0}{2q_m}=1+\frac{q_0^2}{2k_0(k_0+s)}
=1+\frac{s-k_0}{2k_0}=\frac12\left(1+\sqrt{1+\frac{q_0^2}{k_0^2}}\right),
\]

where \(q_0^2=(s-k_0)(s+k_0)\) was used. This peak is reached if \(q_m\le2k_F\). In any case it is an upper bound, because above \(2k_F\) the electrons respond more weakly than assumed here. A full step is therefore stable if \(\lambda_{\rm peak}<2\), that is, \(q_0^2<8k_0^2\).

Take \(k_0=1\) bohr\(^{-1}\). Then overdamping begins below \(1/2=0.5\) bohr\(^{-1}\), and \(\lambda_{\rm peak}=(1+\sqrt5)/2=1.618\), so full steps are stable but slow. In the 320 bohr cell, one real cycle with \(\alpha=1\), including the diagonalization, gave these removed fractions:

| \(q\) (bohr\(^{-1}\)) | no factor (\(=\varepsilon\)) | bulk Kerker | sheet |
|---|---|---|---|
| 0.0196 | 102.9 | 0.040 | 1.000 |
| 0.0982 | 21.4 | 0.204 | 1.000 |
| 0.4909 | 5.07 | 0.985 | 1.000 |
| 0.5301 | 4.77 | 1.047 | 1.000 |
| 0.9817 | 3.04 | 1.490 | 1.000 |

The first row contains the opening numbers: without a factor the ripple is multiplied by \(1-102.9\approx-102\), and with bulk Kerker by \(1-0.040=0.960\). The long-wave law gives \(0.0196\times2/1^2=0.039\). The crossover lies between the third and fourth rows.

## 6. From one wave to a whole cell

A cell of length \(L\) contains many waves, the longest with \(q_{\min}=2\pi/L\). Let the values of \(P\varepsilon\) run from \(\lambda_{\min}\) to \(\lambda_{\max}\), and put \(\kappa=\lambda_{\max}/\lambda_{\min}\). Since \(1-\alpha\lambda\) is linear in \(\lambda\), its largest magnitude occurs at an end of the range. The best \(\alpha\) makes the two ends equal in magnitude:

\[
1-\alpha\lambda_{\min}=\alpha\lambda_{\max}-1
\;\Rightarrow\;
\alpha=\frac{2}{\lambda_{\min}+\lambda_{\max}},\qquad
|1-\alpha\lambda|_{\max}=\frac{\kappa-1}{\kappa+1}.
\]

Reducing the error to a fraction \(\tau\) takes \(m\) steps with \([(\kappa-1)/(\kappa+1)]^m=\tau\). For large \(\kappa\), \(\ln[(\kappa+1)/(\kappa-1)]\approx2/\kappa\), so

\[
m\approx\frac{\kappa}{2}\ln\frac1\tau .
\]

Keep the upper end \(Q\le2k_F\) of the wave-number range fixed and let \(L\) grow. Without a factor, \(\lambda_{\max}\approx q_0L/(2\pi)\) and \(\lambda_{\min}=1+q_0/Q\). With bulk Kerker, \(\lambda_{\min}\approx2\pi q_0/(k_0^2L)\), while \(\lambda_{\max}\) stays bounded by \(\lambda_{\rm peak}\). In both cases \(\kappa\propto L\) for large \(L\). The bulk factor has moved the trouble from the top of the range to the bottom. At zero temperature, with the response integrated over all \(\mathbf k\) as in section 4, the sheet factor has \(\kappa=1\) for all \(L\).

For the numerical loops every wave up to \(Q=1\) bohr\(^{-1}\) starts with the same small error, and the largest error must fall to \(\tau=0.001\) of that value. The chemical potential is held fixed, which is harmless here because a wave with \(q\neq0\) does not change the mean density at first order. Each method uses its best \(\alpha\).

| \(L\) (bohr) | no factor | bulk Kerker | sheet |
|---|---|---|---|
| 80 | 30 steps | 32 steps | 1 step |
| 160 | 59 steps | 65 steps | 1 step |
| 320 | 117 steps | 130 steps | 1 step |

For \(L=320\) bohr without a factor, \(\kappa=102.855/3.037\approx33.9\) and \(m\approx16.9\times6.91\approx117\). For bulk Kerker, \(\kappa=37.6\) and \(m\approx18.8\times6.91\approx130\). When \(L\) grows fourfold, the counts grow by 3.90 and 4.06.

Whether bulk Kerker comes out slower than no factor depends on \(k_0\) and \(Q\). The growth of both counts in proportion to \(L\) holds in large cells for any fixed \(k_0\) and \(Q\). The single step of the sheet factor belongs to small errors on a uniform sheet. Larger errors bring in nonlinear terms, and a nonuniform sheet couples different waves.

Second case: let \(k_0\) depend on the cell. Choosing \(k_0^2=q_0q_{\min}\) puts the crossover at \(q_{\min}\), so no wave up to \(Q\) is overdamped and \(\lambda_{\min}\ge1\). The price is a higher peak:

\[
\kappa\le\lambda_{\rm peak}=\frac12\left(1+\sqrt{1+\frac{q_0}{q_{\min}}}\right),
\]

which grows as \(\sqrt L\). For \(L=320\) bohr, \(q_0/q_{\min}=101.9\) and the bound is 5.6. Tuning \(k_0\) thus helps considerably, but this choice does not remove the dependence on size.

## 7. When the sheet is not isolated

A calculation periodic in three dimensions repeats the sheet at distances \(c,2c,\dots\) along the normal, and all copies carry the same ripple. By section 2, a copy at distance \(|j|c\) contributes \((2\pi/q)e^{-q|j|c}\). Summing the geometric series on both sides,

\[
v_c(q)=\frac{2\pi}{q}\left[1+\frac{2e^{-qc}}{1-e^{-qc}}\right]
=\frac{2\pi}{q}\,\frac{1+e^{-qc}}{1-e^{-qc}}
=\frac{2\pi}{q}\coth\frac{qc}{2}.
\]

Limit \(qc\gg1\): the hyperbolic cotangent tends to 1 and the isolated sheet returns. Limit \(qc\ll1\): \(\coth(qc/2)\approx2/(qc)\), so \(v_c\approx4\pi/(cq^2)\), and

\[
\frac1\varepsilon\approx\frac{q^2}{q^2+k_c^2},\qquad k_c^2=\frac{4\pi D}{c}=\frac{2q_0}{c}.
\]

This is the bulk Kerker form, with \(D/c\) as the density of states per volume. Waves much longer than the spacing see a stack of sheets as a bulk metal. For \(c=40\) bohr, \(k_c=\sqrt{4/40}=0.316\) bohr\(^{-1}\). The kernel is 5.07 times the isolated one at \(q=0.01\) bohr\(^{-1}\), 1.31 times at 0.05, and equal to it within the printed digits at 0.5.

The factor \(q/(q+q_0)\) therefore belongs with a Coulomb interaction from which the periodic images have been removed, or with waves satisfying \(qc\gg1\). If the images are kept, \(1/[1+Dv_c(q)]\) covers both regimes for \(q\le2k_F\).

## 8. Where the sheet factor itself fails

The derivation needs a metal. In an insulating sheet a uniform potential moves no charge, and if the response starts as \(\chi_0=-\beta q^2\), then \(\varepsilon=1+2\pi\beta q\to1\). The sheet factor would then remove only the fraction \(P_s\varepsilon\to q/q_0\) of a long-wave error, and would itself overdamp.

The sheet also has no thickness here. A real layer of thickness \(d\) can be treated this way for \(qd\ll1\), provided the density moves along the layer with a fixed profile across it. Motion of charge across the layer is a separate problem, which a factor depending on the in-plane \(q\) alone does not address. A local exchange-correlation term \(f_{\rm xc}\) adds to \(v\), and so adds the constant \(Df_{\rm xc}\) to \(\varepsilon\). At long waves \(q_0/q\) outweighs it, but at shorter waves the sheet factor is then no longer ideal. Band structure changes \(D\), and \(q_0\) becomes a parameter to be estimated. If the estimate is \(q_0'\) and exchange-correlation is again neglected, a full step at \(q\le2k_F\) removes the fraction \((q+q_0)/(q+q_0')\), which tends to \(q_0/q_0'\) at long waves. This is a constant independent of cell size. If \(q_0'<q_0/2\), it exceeds 2, so full steps make sufficiently long waves diverge and \(\alpha\) must be reduced. With a suitable \(\alpha\), an imperfect \(q_0'\) costs some steps but does not bring back the growth with \(L\).

The complete numerical output follows.

## Computed values

```
kF = 1.000 1/bohr, temperature = 0.050 hartree
density of states D = 0.31831 1/(hartree bohr^2)
q0 = 2.0000 1/bohr = 3.7795 1/angstrom
bulk Kerker k0 = 1.0000 1/bohr
kernel from integral at q = 0.5 1/bohr: 12.56637 bohr
uniform density = 0.15916 1/bohr^2
response/(-D) at q = 0.0785 1/bohr: 0.99995, formula 1.00000
response/(-D) at q = 0.4712 1/bohr: 0.99993, formula 1.00000
response/(-D) at q = 0.9425 1/bohr: 0.99976, formula 1.00000
response/(-D) at q = 2.9845 1/bohr: 0.25985, formula 0.25775
smallest sheet factor*epsilon above 2kF = 0.6997 at q = 3.236 1/bohr
Measured in one step, L = 320 bohr (fraction of error removed):
q = 0.0196 1/bohr: epsilon 102.855, Kerker 0.0396, sheet 1.0000
q = 0.0393 1/bohr: epsilon 51.927, Kerker 0.0800, sheet 1.0000
q = 0.0982 1/bohr: epsilon 21.371, Kerker 0.2040, sheet 1.0000
q = 0.2553 1/bohr: epsilon 8.835, Kerker 0.5404, sheet 1.0000
q = 0.4909 1/bohr: epsilon 5.074, Kerker 0.9852, sheet 0.9999
q = 0.5301 1/bohr: epsilon 4.772, Kerker 1.0470, sheet 0.9999
q = 0.9817 1/bohr: epsilon 3.037, Kerker 1.4903, sheet 0.9998
long-wave law q*q0/k0^2 at smallest q = 0.0393
overdamping below q = k0^2/q0 = 0.5000 1/bohr
largest Kerker fraction over all q = 1.6180
Steps to reduce the error to 0.001 of its start, modes up to 1/bohr:
L = 80 bohr, smallest q = 0.07854 1/bohr
  plain: alpha 0.0676, kappa 8.48, steps 30, predicted 30
  kerker: alpha 1.2263, kappa 9.05, steps 32, predicted 32
  sheet: alpha 1.0000, kappa 1.00, steps 1, predicted 1
L = 160 bohr, smallest q = 0.03927 1/bohr
  plain: alpha 0.0364, kappa 17.10, steps 59, predicted 59
  kerker: alpha 1.2734, kappa 18.64, steps 65, predicted 65
  sheet: alpha 1.0000, kappa 1.00, steps 1, predicted 1
L = 320 bohr, smallest q = 0.01963 1/bohr
  plain: alpha 0.0189, kappa 33.87, steps 117, predicted 117
  kerker: alpha 1.3070, kappa 37.60, steps 130, predicted 130
  sheet: alpha 1.0000, kappa 1.00, steps 1, predicted 1
plain: steps grow by 3.90 when L grows by 4
kerker: steps grow by 4.06 when L grows by 4
period 40 bohr, q = 0.01 1/bohr: kernel/(2 pi/q) = 5.0665
period 40 bohr, q = 0.05 1/bohr: kernel/(2 pi/q) = 1.3130
period 40 bohr, q = 0.5 1/bohr: kernel/(2 pi/q) = 1.0000
stack returns to Kerker form with k = 0.3162 1/bohr
```
